# Electron–positron pair creation from the vacuum by a prescribed electric field: test program

```python
# Result under test: E_c = m^2 c^3/(e hbar); a constant invariant electric field makes
# Gamma = (eE)^2/(4 pi^3 hbar^2 c) exp(-pi/eps) pairs per volume and time, eps = E/E_c.
# lc = hbar/(mc); lam = laser wavelength; w = waist; gam = m c omega/(eE);
# n = pairs per mode; Delta^2 = m^2 + p_perp^2; f = effective fraction of lam^4/c.
# Dirac tests use m = c = hbar = 1 (so eE = eps); the worked example is in SI.
import numpy as np
from numpy import pi, exp, sqrt, log
from numpy.polynomial.legendre import leggauss
from scipy import constants as K
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

m, c, e, hbar, eps_vac = K.m_e, K.c, K.e, K.hbar, K.epsilon_0
lc = hbar/(m*c)
Ec = m**2*c**3/(e*hbar)
E_work = 1e18*brentq(lambda x: e*x*1e18*lc/(m*c**2) - 1, 0.1, 10, xtol=1e-14)
E_au = K.physical_constants['atomic unit of electric field'][0]
assert abs(E_work/Ec - 1) < 1e-10 and abs(E_au/K.alpha**3/Ec - 1) < 1e-8

def gauss(n, a, b):
    x, wt = leggauss(n)
    return 0.5*(b - a)*(x + 1) + a, 0.5*(b - a)*wt

s1 = np.array([[0, 1], [1, 0]], complex)
s3 = np.diag([1, -1]).astype(complex)
ax, az, beta, one = np.kron(s1, s1), np.kron(s1, s3), np.kron(s3, np.eye(2)), np.eye(4)

# Tilted gap (local decay constant from the Dirac matrices) and 4x4 time evolution
dirac_rows = []
for eps, pt in [(1.0, 0.0), (1.0, 0.8), (0.5, 0.0), (0.5, 0.5)]:
    M, D2 = beta + pt*ax, 1 + pt**2
    assert np.allclose(M@M, D2*one) and np.allclose(M@az + az@M, 0)
    kappa = lambda z: np.linalg.eigvals(az@(-eps*z*one - M)).imag.max()
    zt = sqrt(D2)/eps
    assert kappa(0.99*zt) > 0.05 and kappa(1.01*zt) < 1e-6
    assert abs(2*quad(kappa, -zt, zt)[0]/(pi*D2/eps) - 1) < 1e-6
    T = 25/eps
    H = lambda t: M - eps*t*az
    y0 = np.linalg.eigh(H(-T))[1][:, :2].ravel()
    sol = solve_ivp(lambda t, y: (-1j*H(t)@y.reshape(4, 2)).ravel(), (-T, T), y0,
                    method='DOP853', rtol=1e-9, atol=1e-11, t_eval=[T])
    Y = sol.y[:, -1].reshape(4, 2)
    occ = np.linalg.eigvalsh(Y.conj().T@(one + H(T)/sqrt(D2 + 625))@Y/2)
    # finite sweep leaves a relative error of order eps/(25^3 sqrt(n)), below 2e-3
    assert np.all(abs(occ/exp(-pi*D2/eps) - 1) < 5e-3)
    dirac_rows.append((eps, pt, occ.mean(), exp(-pi*D2/eps)))

def sech_pulse_n(eps, tau, pz, Delta):
    """Two-level Dirac modes in the field eps/cosh^2(t/tau)."""
    N, T = pz.size, 7*tau
    kin = lambda t: pz - eps*tau*np.tanh(t/tau)
    def rhs(t, y):
        a, b, k = y[:N], y[N:], kin(t)
        return -1j*np.concatenate([k*a + Delta*b, Delta*a - k*b])
    h = np.arctan2(Delta, kin(-T))/2
    y0 = np.concatenate([-np.sin(h), np.cos(h)]).astype(complex)
    y = solve_ivp(rhs, (-T, T), y0, method='DOP853', rtol=1e-8, atol=1e-10,
                  t_eval=[T]).y[:, -1]
    h = np.arctan2(Delta, kin(T))/2
    return abs(np.cos(h)*y[:N] + np.sin(h)*y[N:])**2

rate = lambda x: x**2/(4*pi**3)*exp(-pi/x)
# Whole rate formula: sum over evolved modes against the time integral of Gamma
ratio = {}
for tau in (5.0, 10.0):
    pz = np.linspace(-tau - 3, tau + 3, 49)
    q, wq = gauss(14, 0, 4.5)
    P, Q = np.meshgrid(pz, q, indexing='ij')
    n = sech_pulse_n(1.0, tau, P.ravel(), sqrt(1 + Q.ravel())).reshape(P.shape)
    modes = 2/(2*pi)**3*pi*(n@wq).sum()*(pz[1] - pz[0])
    ratio[tau] = modes/quad(lambda t: rate(1/np.cosh(t/tau)**2), -3*tau, 3*tau)[0]
extrap = (4*ratio[10.0] - ratio[5.0])/3
assert abs(ratio[10.0] - 1) < 0.04 and abs(extrap - 1) < 5e-3
assert abs(ratio[5.0] - 1) > 2.5*abs(ratio[10.0] - 1)

# Imaginary-time exponent against Dirac evolution; small-gamma law for cos(omega t)
eps, g = 0.5, 0.3
n_pulse = sech_pulse_n(eps, 1/(eps*g), np.array([0.0]), np.array([1.0]))[0]
S_pulse = 4/eps*quad(lambda s: sqrt(1 - s*s)/(1 + (g*s)**2), 0, 1)[0]
assert abs(n_pulse/exp(-S_pulse) - 1) < 1e-3 and n_pulse/exp(-pi/eps) > 1.1
assert abs(4/pi*quad(lambda s: sqrt((1 - s*s)/(1 + 0.01*s*s)), 0, 1)[0]
           - (1 - 0.01/8)) < 1e-5

# Vacuum decay series against -sum ln(1-n) at eps = 1
decay = 2/(2*pi)**3*pi*quad(lambda q: -np.log1p(-exp(-pi*(1 + q))), 0, 15)[0]
assert abs(decay/(sum(exp(-j*pi)/j**2 for j in range(1, 20))/(4*pi**3)) - 1) < 1e-7

# Boost of the field tensor removes B_y when E_x > B_y
Ex, By = 0.8, 0.5
F = np.zeros((4, 4)); F[1, 0] = Ex; F[1, 3] = By; F -= F.T
v = By/Ex; L = np.eye(4); L[0, 0] = L[3, 3] = 1/sqrt(1 - v*v)
L[0, 3] = L[3, 0] = -v*L[0, 0]
G = L@F@L.T
assert abs(G[1, 3]) < 1e-12 and abs(G[1, 0] - sqrt(Ex**2 - By**2)) < 1e-12
assert abs(np.linalg.det(L) - 1) < 1e-12

# Standing wave from two opposed waves over one wavelength and one period, w = lam
ph = 2*pi*np.arange(256)/256
a, b = np.meshgrid(ph, ph)
right, left = np.cos(a - b)/2, np.cos(a + b)/2
inv2 = (right + left)**2 - (right - left)**2
shape = sqrt(inv2[inv2 > 1e-6])
def fraction(e0):
    rho, wr = gauss(40, 0, 40*e0/pi)          # rho = r^2/w^2, area = pi w^2 d(rho)
    tot = 0.0
    for r, u in zip(rho, wr):
        s = shape*exp(-r)
        tot += u*(s*s*exp(-pi/e0*(1/s - 1))).sum()
    return pi*tot/256**2
f_lap = lambda x: 2*x*x/pi**2
assert abs(fraction(0.01)/f_lap(0.01) - (1 - 0.08/pi)) < 2e-3
assert abs(fraction(0.1)/f_lap(0.1) - 1) < 0.3

lam = 1e-6
omega, V4 = 2*pi*c/lam, lam**4/c
Gamma = lambda x: (e*x*Ec)**2/(4*pi**3*hbar**2*c)*exp(-pi/x)
for x in (0.01, 0.1):
    mc = m*c
    perp = pi*mc**2*quad(lambda q: exp(-pi*(q*mc**2*c)/(hbar*e*x*Ec)), 0, 15*x,
                         epsrel=1e-10)[0]
    assert abs(2*e*x*Ec*perp*exp(-pi/x)/(2*pi*hbar)**3/Gamma(x) - 1) < 1e-7
    d = 1e-5
    slope = (log(Gamma(x*(1 + d))) - log(Gamma(x*(1 - d))))/(log(1 + d) - log(1 - d))
    assert abs(slope/(2 + pi/x) - 1) < 1e-6

print(f"m c^2 = {m*c*c/e/1e3:.3f} keV; reduced Compton length = {lc:.5e} m")
print(f"E_c = {Ec:.5e} V/m = {Ec/100:.5e} V/cm")
print(f"variants: 2E_c = {2*Ec:.3e} V/m; E_c/2pi = {Ec/2/pi:.3e} V/m")
print(f"atomic field unit = {E_au:.5e} V/m; alpha = {K.alpha:.7e}")
print(f"travelling-wave intensity at E_c = {eps_vac*c*Ec**2/2e4:.3e} W/cm^2")
for r in dirac_rows:
    print("eps=%.1f p_perp=%.1f mc: n Dirac = %.5e, formula = %.5e" % r)
print(f"mode sum / int Gamma dt, eps=1: tau=5 hbar/mc^2 {ratio[5.0]:.4f}, "
      f"tau=10 {ratio[10.0]:.4f}, slow limit {extrap:.4f}")
print(f"sech^2 pulse eps={eps} gamma={g}: n = {n_pulse:.4e}, exp(-S) = {exp(-S_pulse):.4e}")
print(f"lam = w = {lam:.1e} m; period = {lam/c:.4e} s; photon = {hbar*omega/e:.4f} eV")
print(f"four-volume = {V4:.4e} m^3 s; lam/lc = {lam/lc:.4e}; (lam/lc)^4 = {(lam/lc)**4:.4e}")
print(f"4 pi^3 = {4*pi**3:.3f}; c/(4 pi^3 lc^4) = {c/(4*pi**3*lc**4):.4e} m^-3 s^-1")
print(f"(lam/lc)^4/(4 pi^3) = {(lam/lc)**4/(4*pi**3):.4e}")
for x in (0.01, 0.1):
    gam, f, Nb = m*c*omega/(e*x*Ec), fraction(x), Gamma(x)*V4
    assert pi*gam**2/(8*x) < 1e-4
    print(f"--- eps = {x}: E = {x*Ec:.4e} V/m")
    print(f"intensity per beam (amplitude E/2) = {eps_vac*c*(x*Ec)**2/8e4:.3e} W/cm^2")
    print(f"gap width = {2*lc/x:.4e} m; exponent pi/eps = {pi/x:.3f}")
    print(f"exp(-pi/eps) = {exp(-pi/x):.4e}; Gamma = {Gamma(x):.4e} m^-3 s^-1")
    print(f"N_box = {Nb:.3e} pairs; slope dlnN/dln eps = {2 + pi/x:.2f}")
    print(f"f Gaussian = {f_lap(x):.4e}; f quadrature = {f:.4e}; ratio = {f/f_lap(x):.4f}")
    print(f"1 - 8 eps/pi = {1 - 8*x/pi:.4f}")
    print(f"N Gaussian = {Nb*f_lap(x):.3e} pairs; N quadrature = {Nb*f:.3e} pairs")
    print(f"gamma = {gam:.3e}; exponent shift pi gamma^2/(8 eps) = {pi*gam**2/(8*x):.2e}")
    print(f"decay rate excess over Gamma, relative = {exp(-pi/x)/4:.2e}")
print(f"log10 N_box(0.1)/N_box(0.01) = {np.log10(Gamma(0.1)/Gamma(0.01)):.1f}")
e_box = brentq(lambda x: log(Gamma(x)*V4), 0.03, 0.2)
e_big = brentq(lambda x: log(Gamma(x)*V4*1e3), 0.03, 0.2)
e_peak = brentq(lambda x: log(Gamma(x)*V4*fraction(x)), 0.03, 0.2)
assert 0.01 < e_big < e_box < e_peak < 0.1
print(f"one pair, box: eps = {e_box:.4f}, E = {e_box*Ec:.3e} V/m")
print(f"one pair, box x 1000: eps = {e_big:.4f}")
print(f"one pair, peak-corrected: eps = {e_peak:.4f}, E = {e_peak*Ec:.3e} V/m")
x = 0.1
U_field = eps_vac*(x*Ec)**2/2*lam**3
U_pair = 2*c*e*x*Ec/omega                      # two particles of momentum eE/omega
assert Gamma(x)*V4*U_pair/U_field < 1e-3
print(f"eps=0.1: box field energy = {U_field:.3e} J; energy per pair ~ {U_pair/e/1e9:.1f} GeV")
print(f"eps=0.1: N_box x energy per pair = {Gamma(x)*V4*U_pair:.3e} J, "
      f"share of field = {Gamma(x)*V4*U_pair/U_field:.2e}")
print("every check passed")
```

Printed output:

```
m c^2 = 510.999 keV; reduced Compton length = 3.86159e-13 m
E_c = 1.32329e+18 V/m = 1.32329e+16 V/cm
variants: 2E_c = 2.647e+18 V/m; E_c/2pi = 2.106e+17 V/m
atomic field unit = 5.14221e+11 V/m; alpha = 7.2973526e-03
travelling-wave intensity at E_c = 2.324e+29 W/cm^2
eps=1.0 p_perp=0.0 mc: n Dirac = 4.32263e-02, formula = 4.32139e-02
eps=1.0 p_perp=0.8 mc: n Dirac = 5.78375e-03, formula = 5.78659e-03
eps=0.5 p_perp=0.0 mc: n Dirac = 1.86849e-03, formula = 1.86744e-03
eps=0.5 p_perp=0.5 mc: n Dirac = 3.87597e-04, formula = 3.88203e-04
mode sum / int Gamma dt, eps=1: tau=5 hbar/mc^2 1.1045, tau=10 1.0256, slow limit 0.9993
sech^2 pulse eps=0.5 gamma=0.3: n = 2.1381e-03, exp(-S) = 2.1381e-03
lam = w = 1.0e-06 m; period = 3.3356e-15 s; photon = 1.2398 eV
four-volume = 3.3356e-33 m^3 s; lam/lc = 2.5896e+06; (lam/lc)^4 = 4.4971e+25
4 pi^3 = 124.025; c/(4 pi^3 lc^4) = 1.0870e+56 m^-3 s^-1
(lam/lc)^4/(4 pi^3) = 3.6260e+23
--- eps = 0.01: E = 1.3233e+16 V/m
intensity per beam (amplitude E/2) = 5.810e+24 W/cm^2
gap width = 7.7232e-11 m; exponent pi/eps = 314.159
exp(-pi/eps) = 3.6506e-137; Gamma = 3.9683e-85 m^-3 s^-1
N_box = 1.324e-117 pairs; slope dlnN/dln eps = 316.16
f Gaussian = 2.0264e-05; f quadrature = 1.9760e-05; ratio = 0.9751
1 - 8 eps/pi = 0.9745
N Gaussian = 2.682e-122 pairs; N quadrature = 2.616e-122 pairs
gamma = 2.426e-04; exponent shift pi gamma^2/(8 eps) = 2.31e-06
decay rate excess over Gamma, relative = 9.13e-138
--- eps = 0.1: E = 1.3233e+17 V/m
intensity per beam (amplitude E/2) = 5.810e+26 W/cm^2
gap width = 7.7232e-12 m; exponent pi/eps = 31.416
exp(-pi/eps) = 2.2711e-14; Gamma = 2.4688e+40 m^-3 s^-1
N_box = 8.235e+07 pairs; slope dlnN/dln eps = 33.42
f Gaussian = 2.0264e-03; f quadrature = 1.6084e-03; ratio = 0.7937
1 - 8 eps/pi = 0.7454
N Gaussian = 1.669e+05 pairs; N quadrature = 1.324e+05 pairs
gamma = 2.426e-05; exponent shift pi gamma^2/(8 eps) = 2.31e-09
decay rate excess over Gamma, relative = 5.68e-15
log10 N_box(0.1)/N_box(0.01) = 124.8
one pair, box: eps = 0.0644, E = 8.525e+16 V/m
one pair, box x 1000: eps = 0.0567
one pair, peak-corrected: eps = 0.0746, E = 9.876e+16 V/m
eps=0.1: box field energy = 7.752e+04 J; energy per pair ~ 42.1 GeV
eps=0.1: N_box x energy per pair = 5.557e-01 J, share of field = 7.17e-06
every check passed
```
